# Strip transfer matrices for adsorption isotherms: state growth and width convergence

## What the obvious scheme delivers

Take a square lattice of adsorption sites with attraction between neighbours, at a coverage near 0.893. Cut out a strip twelve sites wide with open edges, build its transfer matrix and find the top eigenvalue. The coverage is exact for that strip, yet it lies 0.060 below that of the plane. The error falls as $0.72/L$ with width $L$, so thirty sites would still leave 0.024. At that width one state vector in double precision takes 8.59 GB, and the full matrix has $4^{30}$ entries.

Two faults are mixed here. The matrix is handled at a cost of $4^L$, and the boundary spends that cost on an error that falls slowly. Both can be cured. The exponential number of states remains, and whether it matters depends on how fast a well-chosen strip converges.

## The strip problem

Let $n_i=0,1$ be the occupation of site $i$, $w$ the energy of an occupied nearest-neighbour pair, $\beta=1/kT$ and $z$ the activity, which contains the binding energy and the gas pressure. A configuration has weight

$$\exp\Big(\ln z\sum_i n_i-\beta w\sum_{\langle ij\rangle}n_in_j\Big).$$

Close the strip into a ring of $L$ sites and let $s=(n_1,\dots,n_L)$ be the state of one ring. Sharing the weight within a ring equally between the two steps that meet there gives

$$T=D^{1/2}VD^{1/2},\qquad V_{ss'}=\prod_{i=1}^{L}e^{-\beta wn_in_i'},$$

where $D$ is diagonal with entries $\exp(\ln z\sum n_i-\beta w\sum n_in_{i+1})$. For $N$ rings closed lengthwise, $Z=\mathrm{Tr}\,T^N$. At finite $w$ and $z$ all entries of $T$ are positive, so by Perron's theorem the top eigenvalue $\lambda_1$ is single and its vector $\psi$ can be taken positive. As $N\to\infty$, $\ln Z/N\to\ln\lambda_1$. Define $g_L=\ln\lambda_1/L$, which is spreading pressure times site area divided by $kT$.

Each factor $D^{1/2}$ depends on $z$ through $z^{n/2}$. With $\hat n$ the particle number of a ring, $\partial T/\partial\ln z=\tfrac12(\hat nT+T\hat n)$. For normalized $\psi$, the change of $\psi$ drops out of the first derivative of the eigenvalue, and

$$\theta_L=\frac1L\frac{\partial\ln\lambda_1}{\partial\ln z}=\frac1L\sum_s\psi_s^2\,\hat n(s).$$

One eigenvector therefore gives the coverage without numerical differentiation. Since $\lambda_1$ is never degenerate, $\theta_L$ is a smooth function of $z$: a strip of finite width has no phase transition.

## Reducing the work, but not the exponential

The matrix need not be stored. $V$ is a Kronecker product of $L$ copies of

$$v=\begin{pmatrix}1&1\\1&e^{-\beta w}\end{pmatrix},$$

so it can be applied one site at a time. Each site pairs the $2^L$ vector entries into $2^{L-1}$ doublets, and a general $2\times2$ product takes four multiplications. The total is $2L\,2^L$ multiplications instead of $4^L$, and the memory is a few vectors.

Symmetry offers another reduction. A rotation or reflection of the ring commutes with $T$. It maps $\psi$ to another positive top vector, which must be $\psi$ itself, so one amplitude per symmetry orbit suffices. Burnside's count of orbits averages the number of unchanged states over the $2L$ operations. The identity leaves $2^L$ unchanged; any other operation leaves at most $2^{L/2+1}$. Hence the number of orbits approaches $2^L/(2L)$. For $L=12$ it is 224 instead of 4096. But the orbit matrix is no longer a Kronecker product, and from $L=14$ its dense product needs more multiplications than the factored one in the full space. That count allows four multiplications per doublet; since three entries of $v$ are 1, one is enough, and the crossover then comes at $L=10$, or at $L=11$ if the multiplications by the two diagonal factors $D^{1/2}$ are counted as well.

Infinite repulsion removes states outright. Rings without occupied neighbours are counted by the trace of the $L$th power of $\begin{pmatrix}1&1\\1&0\end{pmatrix}$, which is $\varphi^L+(-1/\varphi)^L$ with $\varphi=(1+\sqrt5)/2$. This gives 322 states at $L=12$. The base of the exponential has fallen from 2 to about 1.62, but it is still an exponential.

## Why a closed ring converges fast

Consider a torus of circumference $L$ and length $N$. It can be built up lengthwise, or around the ring by a transfer matrix acting on columns of length $N$. Let the latter have top eigenvalue $\Lambda_0$ and, above it, an isolated band of single excitations with eigenvalues $\Lambda_0e^{-\varepsilon(k)}$. Going once around takes $L$ steps:

$$Z=\Lambda_0^L\Big(1+\sum_k e^{-L\varepsilon(k)}+\dots\Big).$$

In a long column the excitations are dilute at large $L$, so to leading order they contribute independently to $\ln Z$. The sum becomes $N\int dk/2\pi$, and $\ln\Lambda_0/N\to g$, the value for the plane. Dividing $\ln Z$ by $NL$,

$$g_L-g\simeq\frac1L\int_{-\pi}^{\pi}\frac{dk}{2\pi}\,e^{-L\varepsilon(k)}.$$

If the band minimum is $\varepsilon\simeq\kappa+k^2/2M$, the Gaussian integral is $\sqrt{M/2\pi L}\,e^{-\kappa L}$, and

$$g_L-g\simeq\sqrt{\frac{M}{2\pi}}\;L^{-3/2}e^{-\kappa L}.$$

The coverage is the derivative with respect to $\ln z$. The largest term comes from the exponent:

$$\theta_L-\theta\simeq-\frac{\partial\kappa}{\partial\ln z}\sqrt{\frac{M}{2\pi}}\;L^{-1/2}e^{-\kappa L}.$$

These laws assume a single phase and an isolated lowest band. Physically, the ring is wrong only through correlations that travel all the way around it.

For $\beta w=-1.2$ and $\ln z=-1.9$ the coverage errors at $L=4,6,8,10$ are $-1.6\times10^{-3}$, $-7.0\times10^{-5}$, $-3.3\times10^{-6}$ and $-1.6\times10^{-7}$, measured against $L=14$. With the power of $L$ divided out, the last two widths give a decay rate of 1.452 per site from $\theta$ and 1.460 from $g$. On this isotropic lattice $\kappa$ must also equal the gap $\ln(\lambda_1/|\lambda_2|)$ of the lengthwise matrix, which is 1.448 at $L=12$.

Open edges spoil this. The column transfer then runs between two end states instead of closing on itself, so $\ln\lambda_1=Lg+f_e$ up to exponentially small terms, with $f_e$ the contribution of both edges. Differentiation gives $L\theta_L=L\theta+\theta_e$, which is the $1/L$ error of the opening example. The constant cancels in

$$\theta\simeq L\theta_L-(L-1)\theta_{L-1}.$$

At $L=12$ this reduces the error from $-6.0\times10^{-2}$ to $4.9\times10^{-6}$.

Repulsion adds a trap. Without coupling inside a column, each site contributes a $2\times2$ matrix with determinant $z(e^{-\beta w}-1)$. For $w>0$ this is negative, so a single excitation has a negative eigenvalue. Switching on the coupling cannot carry the eigenvalue through zero, because the symmetric column matrix stays invertible. While this band remains the leading one, the error acquires a factor $(-1)^L$. An odd ring cannot hold an alternating pattern of filled and empty sites. At $\beta w=1.2$, $\ln z=2.9$ the errors of $g$ for $L=5$ to 8 are $-1.3\times10^{-3}$, $4.9\times10^{-4}$, $-2.0\times10^{-4}$ and $8.2\times10^{-5}$. Even and odd widths should be extrapolated separately, or used as a bracket once the alternation is established. This holds in the disordered phase. In the ordered phase an odd ring carries a domain wall: at $\beta w=2.2$, $\ln z=4.9$ its error in $g$ falls only as about $-0.4/L$, even and odd widths do not bracket the coverage, and only even widths should be used.

## A line on which the error is known

Replacing $n$ by $1-n$ turns $n_in_j$ into $1-n_i-n_j+n_in_j$. The linear terms keep their form if $\ln z=\tfrac12\beta\sum_jw_{ij}$, summed over the neighbours of a site. For the uniform lattice this is $\ln z=2\beta w$. On this line a ring has $\theta_L=\tfrac12$ at any width, so the coverage there says nothing about convergence; $g_L$ does.

For attraction put $n=(1+\sigma)/2$ and $K=-\beta w/4>0$. On the line the terms linear in $\sigma$ cancel. The constant is $-\beta w/2+\tfrac12\ln z=\beta w/2=-2K$ per site, and a zero-field Ising model with coupling $K$ remains. With Pauli matrices, one lengthwise bond is

$$e^K+e^{-K}\sigma^x=\sqrt{2\sinh2K}\;e^{K^*\sigma^x},\qquad\tanh K^*=e^{-2K},$$

from which $\sinh2K^*=1/\sinh2K$ and $\cosh2K^*=\coth2K$. The ring bonds give $\exp(K\sum\sigma^z_j\sigma^z_{j+1})$.

Introduce fermions by $\sigma_j^x=1-2c_j^\dagger c_j$ and $\sigma_j^z=\prod_{l<j}\sigma_l^x\,(c_j^\dagger+c_j)$. Then

$$\sigma_j^z\sigma_{j+1}^z=(c_j^\dagger-c_j)(c_{j+1}^\dagger+c_{j+1}).$$

The closing bond carries an extra factor $-P$, with $P=\prod_j\sigma^x_j$. The positive top vector has $P=1$, so its fermions are antiperiodic, with $\omega=(2k+1)\pi/L$. Take $L$ even, so that these momenta form pairs $\pm\omega$.

In the space where both members of a pair are empty or both filled, $\sum\sigma^x$ acts as $2\tau_z$. The bond sum acts as $2\cos\omega+2\,\mathbf u\cdot\boldsymbol\tau$, where $\mathbf u$ is a unit vector with $u_z=-\cos\omega$. The constants sum to zero over all pairs. The remaining product $e^{2K^*\tau_z}e^{2K\mathbf u\cdot\tau}$ has determinant 1 and eigenvalues $e^{\pm\gamma}$. Half its trace is

$$\cosh\gamma=\cosh2K\cosh2K^*+u_z\sinh2K\sinh2K^*=\cosh2K\coth2K-\cos\omega.$$

A singly filled pair gives the factor 1, below $e^\gamma$. Hence each pair adds $\gamma$ to $\ln\lambda_1$, or $\gamma/2$ per momentum:

$$g_L=-2K+\tfrac12\ln(2\sinh2K)+\frac1{2L}\sum_\omega\gamma(\omega).$$

Let $\kappa=|2K-2K^*|=|2K+\ln\tanh K|$. Then $\cosh\kappa=\cosh2K\coth2K-1$ and $\cosh\gamma=1+\cosh\kappa-\cos\omega$. Directly computed eigenvalues at $L=5$, 8 and 10 agree with this $g_L$ to $10^{-10}$ for $K=0.30$, the critical $K$ and $K=0.60$.

The width error is now that of a midpoint sum. For $\varepsilon>0$,

$$\ln(2\cosh\varepsilon-2\cos\omega)=\varepsilon-\sum_{m\ge1}\frac2m e^{-m\varepsilon}\cos m\omega,$$

as follows from expanding $\varepsilon+\ln|1-e^{-\varepsilon+i\omega}|^2$. Averaging over $\omega$ leaves $\varepsilon$. Define $\cosh\varepsilon(\phi)=1+\cosh\kappa-\cos\phi$. Then $\cosh\gamma(\omega)-\cos\phi=\cosh\varepsilon(\phi)-\cos\omega$. The $\phi$-average of the logarithm of twice the left side is $\gamma(\omega)$; expanding the right side gives the Fourier coefficients of $\gamma$,

$$a_m=-\frac1m\int_{-\pi}^{\pi}\frac{d\phi}{2\pi}\,e^{-m\varepsilon(\phi)}\qquad(m\ge1).$$

A midpoint sum over $L$ points sees the coefficients $a_{pL}$ with signs $(-1)^p$. Therefore

$$g_L-g=\sum_{p\ge1}(-1)^pa_{pL}.$$

The term $p=1$ is the excitation integral of the previous section. Near $\phi=0$, $\sinh\kappa\,(\varepsilon-\kappa)\simeq\phi^2/2$, so $M=\sinh\kappa$. At $K=0.30$, where $T/T_c=1.47$ and $\kappa=0.633$, the true error exceeds the asymptotic law by 6.5% at $L=12$ and 3.2% at $L=24$, consistent with a relative correction of order $1/L$.

At the critical point, $\sinh2K=1$, $\kappa=0$ and $\varepsilon\simeq|\phi|$. Then $a_m\simeq-1/(\pi m^2)$, and

$$g_L-g\simeq\frac1{\pi L^2}\sum_{p\ge1}\frac{(-1)^{p+1}}{p^2}=\frac{\pi}{12L^2}.$$

At $L=12$ the product $L^2(g_L-g)$ is 0.2629, against $\pi/12=0.2618$.

## Accuracy per state

Away from criticality an error $\delta$ needs $L\simeq\ln(1/\delta)/\kappa$, apart from the power prefactor. The number of states is then

$$2^L\simeq\delta^{-\ln2/\kappa}.$$

The exponential growth with width has become a power law in accuracy. At the critical point $L\simeq\sqrt{\pi/12\delta}$, and the states grow exponentially in $\delta^{-1/2}$. For an error of $10^{-6}$ in $g$, $K=0.30$ needs $L=14$, about $10^{4.2}$ states. The estimate $\ln(1/\delta)/\kappa$ alone would give 22; the prefactor $\sqrt{M/2\pi}\,L^{-3/2}$, about $6\times10^{-3}$ here, accounts for the difference. The critical point needs $L=512$, about $10^{154}$ states. There it pays to extrapolate instead of widening the strip: subtracting the known term $\pi/12L^2$ lowers the error at $L=12$ from $1.8\times10^{-3}$ to about $7\times10^{-6}$. Higher accuracy requires the next correction as well.

## When the isotherm should jump

Below $T_c$ the plane has a dilute and a dense phase, and its coverage jumps by $m$ at $\ln z=2\beta w$. The strip replaces the jump by a steep, smooth rise.

Its width follows from the second eigenvalue, which has $P=-1$ and periodic momenta $\omega=2\pi k/L$. The unpaired modes $\omega=0$ and $\pi$ contribute $(2n_0-1)(K-K^*)$ and $(1-2n_\pi)(K+K^*)$. A pair at its largest factor $e^\gamma$ holds an even number of fermions, so with all pairs there $n_0+n_\pi$ must be odd. For $K>K^*$ the choice $n_0=1$, $n_\pi=0$ meets this condition and also makes both unpaired terms as large as possible, so no singly filled pair can do better. For $K>K^*$ this is again $\tfrac12\sum\gamma$, now over integer momenta, where all $a_{pL}$ enter with a plus sign. To leading order the gap is

$$\Delta=-2La_L\simeq\sqrt{\frac{2\sinh\kappa}{\pi L}}\;e^{-\kappa L}.$$

Let $\delta=\ln z-2\beta w$ now denote the distance from the midpoint. The dense and dilute states of a ring hold $L(1\pm m)/2$ particles, so their values of $\ln\lambda$ differ by $Lm\delta$. Mixing splits them by $\Delta$ at $\delta=0$. The upper branch is a common term, with slope $L/2$, plus $\tfrac12\sqrt{(Lm\delta)^2+\Delta^2}$. Differentiating and dividing by $L$,

$$\theta_L=\frac12+\frac m2\,\frac{Lm\delta}{\sqrt{(Lm\delta)^2+\Delta^2}},\qquad \frac{\partial\theta_L}{\partial\ln z}\Big|_{\delta=0}=\frac{Lm^2}{2\Delta}.$$

For $K=0.60$, $T/T_c=0.73$, the known planar Ising magnetization, taken over here without derivation, gives $m=(1-\sinh^{-4}2K)^{1/8}=0.974$. The computed midpoint slopes at $L=6,8,12$ are 313, 1589 and 30534; the two-state formula with the computed gaps gives the same three numbers. The slope 30531.7 printed below for $L=12$ is a finite difference with step $10^{-3}\Delta$, which makes it about 2 too low. Convergence is thus not uniform in $z$. At fixed $\delta\ne0$ the strip selects a phase once $Lm|\delta|\gg\Delta$, while at the midpoint the slope grows without bound.

The small gap also harms the simplest eigenvalue method. Repeated multiplication by $T$ suppresses the second vector by $e^{-\Delta}$ per step. At $L=12$, $\Delta=1.86\times10^{-4}$, so one factor of $e$ takes about 5400 products if the start vector contains the second vector. Exactly at $\delta=0$ a uniform start vector has $P=1$, does not contain it, and converges in about a dozen products. Off the midpoint this protection is lost, but the gap grows to $\sqrt{(Lm\delta)^2+\Delta^2}$: convergence takes about 800 products at $\delta=10^{-3}$ and about 90 at $\delta=10^{-2}$. The slow region is the steep rise itself, and there a Lanczos solver, which uses the same factored product, is the better choice.

## Chlorine on Si(001)

In silicon epitaxy with chlorine in the gas, adsorbed Cl blocks growth sites. Consider HCl + site ⇌ Cl(site) + ½H₂ at fixed hydrogen pressure and 1000 K, where $kT=0.0862$ eV. Then $z=p/p_1$, with $p$ the HCl pressure. The scale $p_1=1$ Torr is chosen, not derived. On the 2×1 surface each dimer offers two sites. Rough typical energies are $-0.30$ eV for two adsorbates on one dimer, $+0.05$ eV between neighbours along a dimer row and $+0.03$ eV across the trench between rows. The strip runs along the rows and contains $R$ of them, hence $2R$ sites and $4^R$ states.

The symmetry condition gives the half-coverage pressure:

$$p_{1/2}=p_1\exp\frac{-0.30+2(0.05)+0.03}{2(0.0862)}=0.373\ \text{Torr}.$$

The Langmuir curve $p/(p+p_{1/2})$ with the same midpoint serves for comparison.

| $p$ (Torr) | isolated row | $R=2$ | $R=6$ | Langmuir |
|---|---|---|---|---|
| 0.01 | 0.0128 | 0.0127 | 0.0127 | 0.0261 |
| 0.1 | 0.216 | 0.203 | 0.203 | 0.211 |
| 1 | 0.788 | 0.728 | 0.729 | 0.728 |
| 10 | 0.988 | 0.981 | 0.981 | 0.964 |

At low pressure few dimers hold the pair that would gain 0.30 eV, so the coverage lies below the Langmuir value: about half of it at 0.01 Torr, and a fraction $p_{1/2}/p_1=0.37$ in the limit $p\to0$. The close agreement at 1 Torr does not make the Langmuir curve a good approximation in general: at 10 Torr the two differ again.

At 1 Torr the coverage errors for $R=1$ to 4, relative to $R=6$, are $1.6\times10^{-2}$, $-8.0\times10^{-4}$, $4.5\times10^{-5}$ and $-2.6\times10^{-6}$. The alternation is the repulsive sign factor, now counted in dimer rows. At half coverage, for closed rows of eight dimers, the leading eigenvalue ratio for crossing one row is $-0.109$ at 1000 K and $-0.338$ at 600 K with the same energies; longer rows leave the first value unchanged and move the second to $-0.339$. The colder layer needs more rows, and its exchange with the gas may be too slow for equilibrium.

Against the real surface, the width is a minor concern. At 1 Torr and $R=2$, where $\theta_{\rm Cl}=0.728$, each of the following changes is made alone. Hydrogen that would cover 0.30 of the sites without chlorine, a rough assumed value, lowers $\theta_{\rm Cl}$ to 0.65. This assumes that hydrogen also gains 0.30 eV when it shares a dimer with hydrogen or chlorine, and has no other interactions. A diagonal repulsion of 0.01 eV on neighbouring dimers lowers it to 0.69, and 0.02 eV more repulsion along the row to 0.65. An error of 0.1 eV in the binding energy rescales all pressures by 3.2, so the absolute pressure axis is especially uncertain. Loss of silicon as SiCl₂, with a rough barrier of 3.2 eV and prefactor $10^{13}$ s⁻¹, is $7\times10^{-4}$ s⁻¹. HCl uptake on bare sites, with a rough sticking probability of $10^{-3}$, is 270 s⁻¹ per site. On these estimates etching hardly disturbs the adsorption balance, but the conclusion rests on the barrier. At $\theta=0.728$ the uptake is about 74 s⁻¹ per site, and with the same prefactor a barrier of 2.47 eV would already remove chlorine, two atoms per SiCl₂, at a tenth of that rate. The pair 3.2 eV and $10^{13}$ s⁻¹ puts a first-order desorption peak near 1130 K at 2 K/s, well above the roughly 900 K usually reported for SiCl₂ from Si(001), so the loss rate given here may be much too low. Steps and defects are left out and could matter.

For these energies at 1000 K and 1 Torr, two dimer rows, sixteen states, already put the width error far below the uncertainty of the model. Further effort belongs in the energies, in hydrogen and in the etching rate. Near an ordering transition the width error grows and should be checked again.

## Numbers as computed

```
torus 4x3: Z enumerated 5488.787235, trace 5488.787235
L=4: states 16, orbits 6, hard-core states 7
L=8: states 256, orbits 30, hard-core states 47
L=12: states 4096, orbits 224, hard-core states 322
factored product beats dense orbit matrix from L=14
one state vector at L=30: 8.59 GB
K=0.30: T/Tc=1.469, kappa=0.6334 per site
error/asymptotic law: L=12 1.0652, L=24 1.0319
critical L^2(g_L-g), L=12: 0.26287; pi/12=0.26180
K=0.30: error in g below 1e-6 needs L=14, 10^4.2 states
critical: error in g below 1e-6 needs L=512, 10^154.1 states
attraction w/kT=-1.2, ln z=-1.9: theta=0.8934218
theta error L=4,6,8,10: -1.60e-03, -7.02e-05, -3.32e-06, -1.63e-07
decay per site: gap 1.4482, from g 1.4603, from theta 1.4524
free edges: L*(theta error) L=8 -0.72351, L=12 -0.72315
free edges L=12: error -6.03e-02, after differencing 4.88e-06
repulsion, g error L=5..8: -1.31e-03, 4.91e-04, -2.00e-04, 8.21e-05
repulsion, theta error L=5..8: 6.10e-04, -2.75e-04, 1.35e-04, -6.33e-05
K=0.60: T/Tc=0.734, kappa=0.5783, coverage jump=0.9736
L=6: gap 9.084e-03 (law 7.924e-03), slope 313.1 (two-state 313.0)
L=8: gap 2.386e-03 (law 2.158e-03), slope 1589.1 (two-state 1589.0)
L=12: gap 1.863e-04 (law 1.743e-04), slope 30531.7 (two-state 30533.8)
Cl/Si(001): T=1000 K, kT=0.08617 eV, p1=1.0 Torr
energies: pair -0.30, row 0.05, trench 0.03 eV
half-coverage HCl pressure 0.3729 Torr
p/Torr: theta isolated row; R=1; R=2; R=6; Langmuir
0.01: 0.01277; 0.01188; 0.01272; 0.01272; 0.02611
0.1: 0.21610; 0.18545; 0.20315; 0.20255; 0.21145
1: 0.78780; 0.74550; 0.72848; 0.72929; 0.72837
10: 0.98750; 0.98255; 0.98101; 0.98101; 0.96405
theta error at 1 Torr, R=1..4: 1.6e-02, -8.0e-04, 4.5e-05, -2.6e-06
g error per dimer, R=2, 1 Torr: strip 1.0821e-03, cross transfer 1.0821e-03
half coverage, 1000 K: eigenvalue ratio per dimer row -0.1088
half coverage, 600 K: eigenvalue ratio per dimer row -0.3376
H blocking (theta_H=0.30 without Cl): theta_Cl 0.7285 -> 0.6492, theta_H 0.1888
diagonal repulsion 0.010 eV: theta_Cl 0.6882
row repulsion +0.020 eV: theta_Cl 0.6505
binding error 0.1 eV: pressure factor 3.19
rough inputs: sticking 1e-03, SiCl2 prefactor 1e+13 1/s, barrier 3.2 eV
HCl uptake 271 1/s per site, SiCl2 loss 7.46e-04 1/s, ratio 2.7e-06
```
